# Hydrogen in a B-Spline Box: Bound-State Errors and Continuum Normalisation: a numerical check

```python
"""
Hydrogen in a B-spline box, Rydberg atomic units (hbar = 2m = 1, e^2 = 2).

Radial equation: -u'' + [l(l+1)/r^2 - 2/r] u = E u,  u(0) = u(R) = 0.
Results under test:
 (a) splines of order k (degree k-1) on cells of width h give
     E_h - E = beta h^(2k-2) * integral of (k-th derivative of u)^2,
     beta = 2 zeta(2k-2)/(2 pi)^(2k-2), up to a relative O(h);
 (b) a unit-norm box state times sqrt(level density) is the
     energy-normalised Coulomb wave, E = kappa^2 > 0.
Lengths are in bohr, energies in Ry.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import zeta


class SplineBox:
    """B-splines of given order on equal cells, with Gauss points."""

    def __init__(self, radius, cells, order, points=12):
        self.order, self.cells = order, cells
        breaks = np.linspace(0.0, radius, cells + 1)
        knots = np.concatenate([np.zeros(order - 1), breaks,
                                np.full(order - 1, radius)])
        x, w = np.polynomial.legendre.leggauss(points)
        half = 0.5 * np.diff(breaks)[:, None]
        self.r = breaks[:-1, None] + half * (x + 1.0)
        self.w = half * w
        cell = np.arange(cells)
        last = cell + order - 1          # knot at the left end of the cell
        value = np.ones((cells, points, 1))
        for j in range(1, order):
            new = np.zeros((cells, points, j + 1))
            slope = np.zeros_like(new)
            for i in range(j):
                left = knots[last + 1 - j + i][:, None]
                right = knots[last + 1 + i][:, None]
                part = value[:, :, i] / (right - left)
                new[:, :, i] += (right - self.r) * part
                new[:, :, i + 1] += (self.r - left) * part
                slope[:, :, i] -= j * part
                slope[:, :, i + 1] += j * part
            value = new
        self.value, self.slope = value, slope
        self.index = cell[:, None] + np.arange(order)

    def assemble(self, blocks):
        size = self.cells + self.order - 1
        rows = np.repeat(self.index[:, :, None], self.order, axis=2)
        cols = np.repeat(self.index[:, None, :], self.order, axis=1)
        full = coo_matrix((blocks.ravel(), (rows.ravel(), cols.ravel())),
                          shape=(size, size)).tocsc()
        return full[1:-1, 1:-1]          # end conditions u(0) = u(R) = 0

    def matrices(self, l):
        potential = l * (l + 1) / self.r**2 - 2.0 / self.r
        rule = 'cqi,cq,cqj->cij'
        h_blocks = (np.einsum(rule, self.slope, self.w, self.slope)
                    + np.einsum(rule, self.value, self.w * potential,
                                self.value))
        s_blocks = np.einsum(rule, self.value, self.w, self.value)
        return self.assemble(h_blocks), self.assemble(s_blocks)

    def function(self, coefficients):
        local = np.concatenate([[0.0], coefficients, [0.0]])[self.index]
        return (np.einsum('cqi,ci->cq', self.value, local),
                np.einsum('cqi,ci->cq', self.slope, local))


def lowest_state_errors(l, radius, cells, order):
    """Energy error from the error function, L2 error, and direct E_h."""
    n = l + 1
    exact_energy = -1.0 / n**2
    box = SplineBox(radius, cells, order)
    H, S = box.matrices(l)
    solver = splu((H - 1.1 * exact_energy * S).tocsc())
    c = np.ones(H.shape[0])
    for _ in range(25):
        c = solver.solve(S @ c)
        c /= math.sqrt(c @ (S @ c))
    direct = c @ (H @ c)
    r, w = box.r, box.w
    norm = (2.0 / n)**(n + 0.5) / math.sqrt(math.factorial(2 * n))
    u = norm * r**n * np.exp(-r / n)
    du = u * (n / r - 1.0 / n)
    uh, duh = box.function(c)
    sign = np.sign(np.sum(w * u * uh))
    e, de = sign * uh - u, sign * duh - du
    potential = l * (l + 1) / r**2 - 2.0 / r
    energy_error = np.sum(w * (de**2 + (potential - exact_energy) * e**2))
    return energy_error, math.sqrt(np.sum(w * e**2)), direct


def derivative_norm(l, order):
    """Exact integral of the squared order-th derivative, state n = l+1."""
    x = sp.symbols('x', positive=True)
    n = l + 1
    norm2 = sp.Rational(2, n)**(2 * n + 1) / sp.factorial(2 * n)
    poly = sp.expand(sp.simplify(
        sp.diff(x**n * sp.exp(-x / n), x, order) * sp.exp(x / n)))
    total = sum(coef * sp.factorial(p[0]) * sp.Rational(n, 2)**(p[0] + 1)
                for p, coef in sp.Poly(poly**2, x).terms())
    return float(norm2 * total)


def convergence(l, radius, widths, order):
    data = [lowest_state_errors(l, radius, round(radius / h), order)
            for h in widths]
    err = [d[0] for d in data]
    power = math.log(err[1] / err[2]) / math.log(widths[1] / widths[2])
    m = order - 1
    beta = 2.0 * zeta(2 * m) / (2.0 * math.pi)**(2 * m)
    lead = beta * derivative_norm(l, order)
    ratio = [a / (lead * h**(2 * m)) for a, h in zip(err, widths)]
    limit = 2.0 * ratio[2] - ratio[1]    # removes the relative O(h) term
    l2power = (math.log(data[0][1] / data[1][1])
               / math.log(widths[0] / widths[1]))
    assert abs(power - 2 * m) < 0.2, (order, power)
    assert abs(limit - 1.0) < 0.05, (order, ratio)
    assert abs(l2power - order) < 0.35, (order, l2power)
    return data, err, power, lead, ratio, limit, l2power


# ---- bound states: power and constant of the energy error -------------
widths = [1 / 8, 1 / 16, 1 / 32]
print("1s: box 32 bohr, h = 1/8, 1/16, 1/32 bohr")
for order in (2, 3, 4, 5):
    data, err, power, lead, ratio, limit, l2power = convergence(
        0, 32.0, widths, order)
    assert abs(derivative_norm(0, order)
               - (2 * order**2 - 2 * order + 1)) < 1e-10
    if order <= 4:                       # above the rounding of E_h itself
        assert abs((data[0][2] + 1.0) - err[0]) < 1e-11
    print(f"k={order} E_h-E (Ry): "
          + " ".join(f"{a:.4e}" for a in err))
    print(f"  energy power {power:.3f}, L2 power {l2power:.3f}")
    print(f"  leading constant {lead:.5e} Ry/bohr^{2 * order - 2}")
    print("  error/leading term: " + " ".join(f"{a:.4f}" for a in ratio)
          + f", h->0: {limit:.4f}")

widths_p = [1 / 4, 1 / 8, 1 / 16]
_, err, power, lead, ratio, limit, _ = convergence(1, 64.0, widths_p, 4)
print("2p: k=4, box 64 bohr, h = 1/4, 1/8, 1/16 bohr")
print("  E_h-E (Ry): " + " ".join(f"{a:.4e}" for a in err))
print(f"  energy power {power:.3f}, ratio for h->0 {limit:.4f}")

# ---- a small box: the wall shift survives any mesh refinement ---------
small = 10.0
shifts = []
for cells in (40, 80):
    H, S = SplineBox(small, cells, 6).matrices(0)
    shifts.append(eigh(H.toarray(), S.toarray(), eigvals_only=True)[0] + 1.0)
wall = 8.0 * small * (small - 1.0) * math.exp(-2.0 * small)
assert abs(shifts[0] - shifts[1]) < 1e-3 * shifts[1]
assert abs(shifts[1] / wall - 1.0) < 0.03
print(f"1s wall shift, R={small:.0f} bohr, k=6: {shifts[1]:.4e} Ry")
print(f"  asymptotic wall formula: {wall:.4e} Ry")

# ---- continuum: p waves at one chosen energy --------------------------
energy = 0.5
kappa = math.sqrt(energy)


def coulomb_wave(E, r):
    """Energy-normalised regular Coulomb wave, l = 1."""
    k = math.sqrt(E)
    return float(mp.re(mp.coulombf(1, -1.0 / k, k * r))) / math.sqrt(
        math.pi * k)


x, w = np.polynomial.legendre.leggauss(60)
points, weights = 15.0 * (x + 1.0), 15.0 * w
dipole = sum(b * 2.0 * a**2 * math.exp(-a) * coulomb_wave(energy, a)
             for a, b in zip(points, weights))
omega = energy + 1.0
exact_strength = omega / 3.0 * dipole**2

print(f"p continuum: E={energy} Ry, kappa={kappa:.5f} 1/bohr, k=8")
radii, density_errors = [], []
for start in (40.0, 80.0, 160.0):
    a = start                            # put a node of the wave at the wall
    while coulomb_wave(energy, a) * coulomb_wave(energy, a + 1.0) > 0.0:
        a += 1.0
    radius = brentq(lambda s: coulomb_wave(energy, s), a, a + 1.0,
                    xtol=1e-12)
    cells = math.ceil(radius / 0.4)
    box = SplineBox(radius, cells, 8)
    H, S = box.matrices(1)
    levels, vectors = eigh(H.toarray(), S.toarray())
    i = int(np.argmin(abs(levels - energy)))
    assert abs(levels[i] - energy) < 1e-8
    centred = 2.0 / (levels[i + 1] - levels[i - 1])
    one_sided = 1.0 / (levels[i + 1] - levels[i])
    u, _ = box.function(vectors[:, i])
    sample_r, sample_u = box.r[2:22:2, 5], u[2:22:2, 5]
    wave = np.array([coulomb_wave(energy, s) for s in sample_r])
    scale = (wave @ sample_u) / (sample_u @ sample_u)
    assert np.max(abs(wave - scale * sample_u)) < 1e-6
    true_density = scale**2              # squared norm of the exact wave in the box
    d = 1e-5
    wall_slope = (coulomb_wave(energy, radius + d)
                  - coulomb_wave(energy, radius - d)) / (2 * d)
    energy_slope = (coulomb_wave(energy + d, radius)
                    - coulomb_wave(energy - d, radius)) / (2 * d)
    assert abs(wall_slope * energy_slope / true_density - 1.0) < 1e-5
    error = centred / true_density - 1.0
    side_error = one_sided / true_density - 1.0
    radii.append(radius)
    density_errors.append(abs(error))
    overlap = np.sum(box.w * u * box.r * 2.0 * box.r * np.exp(-box.r))
    raw = omega / 3.0 * overlap**2
    strength = raw * centred
    print(f"R={radius:.5f} bohr, cells {cells}, level no. "
          f"{i + 1}: {levels[i]:.9f} Ry")
    print(f"  neighbours {levels[i - 1]:.6f}, {levels[i + 1]:.6f} Ry")
    print(f"  density: centred {centred:.6f}, exact "
          f"{true_density:.6f} 1/Ry")
    print(f"  relative error: centred {error:.2e}, "
          f"one-sided {side_error:.2e}")
    print(f"  box f {raw:.6e}, df/dE {strength:.7f} 1/Ry")

for j in (0, 1):
    fall = (math.log(density_errors[j] / density_errors[j + 1])
            / math.log(radii[j + 1] / radii[j]))
    assert 2.5 < fall < 4.0, fall
    print(f"density error falls as R^-{fall:.2f} (boxes {j + 1}, {j + 2})")
side_law = -math.pi / (2.0 * kappa * radii[-1])
assert abs(side_error / side_law - 1.0) < 0.15
print(f"one-sided error law, largest box: {side_law:.2e}")
assert abs(strength / exact_strength - 1.0) < 5e-5

sign = np.sign(scale)
print(f"largest box at r={sample_r[1]:.5f} bohr:")
print(f"  unit-norm state {sign * sample_u[1]:.7f} bohr^-1/2")
print(f"  times sqrt(density) "
      f"{sign * math.sqrt(centred) * sample_u[1]:.7f} (bohr Ry)^-1/2")
print(f"  exact Coulomb wave {wave[1]:.7f} (bohr Ry)^-1/2")

ry_ev = constants.value('Rydberg constant times hc in eV')
print(f"exact-wave df/dE {exact_strength:.7f} 1/Ry "
      f"= {exact_strength / ry_ev:.7f} 1/eV")

# ---- sum rule: oscillator strengths of all box states -------------
source = np.einsum('cq,cqi->ci', box.w * 2.0 * box.r**2 * np.exp(-box.r),
                   box.value)
vector = np.zeros(box.cells + box.order - 1)
np.add.at(vector, box.index, source)
amplitudes = vectors.T @ vector[1:-1]
total = np.sum((levels + 1.0) / 3.0 * amplitudes**2)
assert abs(total - 1.0) < 1e-7
print(f"sum of f over all {len(levels)} p box states: {total:.9f}")

print("done: every assertion held")
```

Output:

```
1s: box 32 bohr, h = 1/8, 1/16, 1/32 bohr
k=2 E_h-E (Ry): 6.2615e-03 1.6085e-03 4.0551e-04
  energy power 1.988, L2 power 1.966
  leading constant 4.16667e-01 Ry/bohr^2
  error/leading term: 0.9618 0.9883 0.9966, h->0: 1.0049
k=3 E_h-E (Ry): 4.3890e-06 2.7514e-07 1.7212e-08
  energy power 3.999, L2 power 3.010
  leading constant 1.80556e-02 Ry/bohr^4
  error/leading term: 0.9957 0.9987 0.9996, h->0: 1.0005
k=4 E_h-E (Ry): 2.7824e-09 4.6274e-11 7.4616e-13
  energy power 5.955, L2 power 3.948
  leading constant 8.26720e-04 Ry/bohr^6
  error/leading term: 0.8823 0.9391 0.9691, h->0: 0.9991
k=5 E_h-E (Ry): 1.7522e-12 7.3758e-15 2.9832e-17
  energy power 7.950, L2 power 4.971
  leading constant 3.38955e-05 Ry/bohr^8
  error/leading term: 0.8673 0.9346 0.9677, h->0: 1.0008
2p: k=4, box 64 bohr, h = 1/4, 1/8, 1/16 bohr
  E_h-E (Ry): 1.6566e-09 2.6319e-11 4.1496e-13
  energy power 5.987, ratio for h->0 1.0008
1s wall shift, R=10 bohr, k=6: 1.4734e-06 Ry
  asymptotic wall formula: 1.4840e-06 Ry
p continuum: E=0.5 Ry, kappa=0.70711 1/bohr, k=8
R=43.81996 bohr, cells 110, level no. 11: 0.500000000 Ry
  neighbours 0.390936, 0.619694 Ry
  density: centred 8.742849, exact 8.741965 1/Ry
  relative error: centred 1.01e-04, one-sided -4.43e-02
  box f 2.965519e-02, df/dE 0.2592709 1/Ry
R=82.58028 bohr, cells 207, level no. 20: 0.500000000 Ry
  neighbours 0.443338, 0.559621 Ry
  density: centred 17.199414, exact 17.199066 1/Ry
  relative error: centred 2.02e-05, one-sided -2.48e-02
  box f 1.507318e-02, df/dE 0.2592499 1/Ry
R=161.23727 bohr, cells 404, level no. 38: 0.500000000 Ry
  neighbours 0.471493, 0.529276 Ry
  density: centred 34.612346, exact 34.612229 1/Ry
  relative error: centred 3.38e-06, one-sided -1.31e-02
  box f 7.489972e-03, df/dE 0.2592455 1/Ry
density error falls as R^-2.54 (boxes 1, 2)
density error falls as R^-2.67 (boxes 2, 3)
one-sided error law, largest box: -1.38e-02
largest box at r=1.77097 bohr:
  unit-norm state 0.0932350 bohr^-1/2
  times sqrt(density) 0.5485228 (bohr Ry)^-1/2
  exact Coulomb wave 0.5485219 (bohr Ry)^-1/2
exact-wave df/dE 0.2592446 1/Ry = 0.0190541 1/eV
sum of f over all 409 p box states: 1.000000000
done: every assertion held
```
